# Counting-field calculation of shot noise through a spin-degenerate trap: a numerical check

```python
"""Shot noise of a spin-degenerate trap that can hold at most one electron.

Result under test: with entry rate a for each spin and exit rate b,
    current / e = 2ab/(2a+b),   Fano factor F = (4a^2+b^2)/(2a+b)^2,
so F = 5/9 for a = b.  The one-sided zero-frequency noise is S = 2 e I F.
Symbols: L = rate matrix (columns sum to zero), J = its counted part,
c1, c2 = growth rates of mean and variance of the transferred number.
Rates are in 1/ns and energies in meV unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import expit


def counting_cumulants(L, J_forward, J_backward=None):
    """Return c1, c2, stationary vector and its first-order response."""
    size = len(L)
    if J_backward is None:
        J_backward = np.zeros_like(L)
    ones = np.ones(size)
    normalised = L.copy()
    normalised[0] = 1.0
    p = np.linalg.solve(normalised, np.eye(size)[0])
    first = J_forward - J_backward
    second = J_forward + J_backward
    c1 = ones @ first @ p
    response = np.linalg.solve(L + np.outer(p, ones), c1 * p - first @ p)
    c2 = ones @ second @ p + 2 * ones @ first @ response
    return c1, c2, p, response


def blocked_trap(a, exit_up, exit_down, flip=0.0):
    """States: empty, up, down. Exits to the drain are counted."""
    J = np.zeros((3, 3))
    J[0, 1], J[0, 2] = exit_up, exit_down
    W = J.copy()
    W[1, 0] = W[2, 0] = a
    W[1, 2] = W[2, 1] = flip
    return W - np.diag(W.sum(axis=0)), J


def fano_formula(a, b):
    return (4 * a**2 + b**2) / (2 * a + b)**2


def thermal_trap(a, b, energies, charging, kT, bias):
    """Empty, singly occupied states, and doubly occupied ground orbital."""
    size = len(energies) + 2
    W, forward, backward = (np.zeros((size, size)) for _ in range(3))

    def link(lower, upper, energy):
        f_source = expit((bias / 2 - energy) / kT)
        f_drain = expit((-bias / 2 - energy) / kT)
        W[upper, lower] = a * f_source + b * f_drain
        W[lower, upper] = a * (1 - f_source) + b * (1 - f_drain)
        backward[upper, lower] = b * f_drain
        forward[lower, upper] = b * (1 - f_drain)

    for index, energy in enumerate(energies, start=1):
        link(0, index, energy)
    for index in (1, 2):
        link(index, size - 1, energies[index - 1] + charging)
    return W - np.diag(W.sum(axis=0)), forward, backward


# Symbolic check, starting from the determinant of the counting matrix
A, B = sp.symbols("a b", positive=True)
s, lam = sp.symbols("s lambda")
z = sp.exp(s)
M = sp.Matrix([[-2 * A, B * z, B * z], [A, -B, 0], [A, 0, -B]])
determinant = (lam * sp.eye(3) - M).det()
factored = (lam + B) * ((lam + 2 * A) * (lam + B) - 2 * A * B * z)
assert sp.expand(determinant - factored) == 0
root = (-(2 * A + B) + sp.sqrt((2 * A + B)**2 - 8 * A * B * (1 - z))) / 2
assert sp.simplify(sp.expand(determinant.subs(lam, root))) == 0
k1 = sp.simplify(sp.diff(root, s).subs(s, 0))
k2 = sp.simplify(sp.diff(root, s, 2).subs(s, 0))
assert sp.simplify(k1 - 2 * A * B / (2 * A + B)) == 0
assert sp.simplify(k2 / k1 - fano_formula(A, B)) == 0
fano_symbolic = sp.simplify((k2 / k1).subs(B, A))
assert fano_symbolic == sp.Rational(5, 9)

# Recursion, eigenvalue differences and count-resolved evolution
count_resolved = {}
for a, b in ((1.0, 1.0), (1.0, 0.4), (0.3, 1.2)):
    L, J = blocked_trap(a, b, b)
    c1, c2, _, _ = counting_cumulants(L, J)
    assert abs(c1 - 2 * a * b / (2 * a + b)) < 1e-12
    assert abs(c2 / c1 - fano_formula(a, b)) < 1e-12
    chi = 1e-3
    values = np.linalg.eigvals(L + J * (np.exp(1j * chi) - 1))
    top = values[np.argmax(values.real)]
    assert abs(top.imag / chi - c1) < 1e-5
    assert abs(-2 * top.real / chi**2 - c2) < 1e-5
    # The counter block n is fed by block n-1 whenever an electron leaves
    counts = np.arange(80)
    big = np.kron(np.eye(80), L - J) + np.kron(np.eye(80, k=-1), J)
    step = expm(20.0 * big)
    state = np.zeros(240)
    state[0] = 1.0
    means, variances = [], []
    for _ in range(2):
        state = step @ state
        prob = state.reshape(80, 3).sum(axis=1)
        assert abs(prob.sum() - 1) < 1e-9
        means.append(counts @ prob)
        variances.append(counts**2 @ prob - means[-1]**2)
    ratio = (variances[1] - variances[0]) / (means[1] - means[0])
    count_resolved[(a, b)] = ratio
    assert abs(ratio - fano_formula(a, b)) < 1e-6
    # Counting entries from the source must give the same noise
    J_in = np.zeros((3, 3))
    J_in[1, 0] = J_in[2, 0] = a
    d1, d2, _, _ = counting_cumulants(L, J_in)
    assert abs(d1 - c1) < 1e-12 and abs(d2 - c2) < 1e-12
    # Spin flips are invisible when both spins leave equally fast
    L_flip, J_flip = blocked_trap(a, b, b, flip=3.0)
    e1, e2, _, _ = counting_cumulants(L_flip, J_flip)
    assert abs(e1 - c1) < 1e-12 and abs(e2 - c2) < 1e-12

# Simulation: two spin clocks compete for the empty trap
rng = np.random.default_rng(7)
events = 3_000_000
entry = np.minimum(rng.exponential(1.0, events), rng.exponential(1.0, events))
waits = entry + rng.exponential(1.0, events)
fano_waiting = waits.var() / waits.mean()**2
window_counts = np.bincount((np.cumsum(waits) / 100.0).astype(int))[:-1]
fano_simulated = window_counts.var() / window_counts.mean()
# Sampling error about 0.004 plus a finite-window offset about 0.002
assert abs(fano_simulated - 5 / 9) < 0.015
assert abs(fano_waiting - 5 / 9) < 0.005

# Unequal exits of the two spins (polarised drain)


def fano_polarised(p):
    return ((1 - p**2)**2 + 4 * (1 + 2 * p**2)) / (3 - p**2)**2


for p in (0.2, 0.5, 0.8):
    q1, q2, _, _ = counting_cumulants(*blocked_trap(1.0, 1 + p, 1 - p))
    assert abs(q2 / q1 - fano_polarised(p)) < 1e-12
q1, q2, _, _ = counting_cumulants(*blocked_trap(1.0, 1.5, 0.5, flip=3.0))
fano_polarised_flip = q2 / q1
assert abs(fano_polarised_flip - fano_polarised(0.5)) > 0.05

# Finite frequency, from the correlation between exits at the drain junction
# (particle counts; displacement current in the leads is not included)


def fano_frequency(a, b, omega):
    return 1 - 4 * a * b / ((2 * a + b)**2 + omega**2)


for a, b, omega in ((1.0, 1.0, 0.5), (1.0, 0.4, 2.0), (0.3, 1.2, 5.0)):
    L, J = blocked_trap(a, b, b)
    c1, _, p_stat, _ = counting_cumulants(L, J)
    later = np.linalg.solve(1j * omega * np.eye(3) - L, J @ p_stat)
    direct = 1 + 2 * (np.ones(3) @ J @ later).real / c1
    assert abs(direct - fano_frequency(a, b, omega)) < 1e-11

# Worked example: phosphorus donor in silicon, rough typical inputs
rate = 1.0
bias = 10.0
temperature = 4.2
binding = 45.0
charging_bulk = 40.0
valley_gap = 12.0
mass_light, mass_heavy = 0.19, 0.92
permittivity = 12.0
side_nm = 50.0
meV = 1e-3 * const.e
kB_meV = const.k / meV
hbar_meV_ns = const.hbar / meV * 1e9

L, J = blocked_trap(rate, rate, rate)
c1, c2, p_stat, response = counting_cumulants(L, J)
fano = c2 / c1
current = const.e * c1 * 1e9
noise = 2 * const.e**2 * c2 * 1e9


def decay_per_nm(mass, barrier_meV):
    return np.sqrt(2 * mass * const.m_e * barrier_meV * meV) / const.hbar * 1e-9


kappa = decay_per_nm(mass_light, binding)
distance = np.log(binding / (hbar_meV_ns * rate)) / (2 * kappa)
length = 2 * distance
kappa_heavy = decay_per_nm(mass_heavy, binding)
heavy_ratio = np.exp(-2 * (kappa_heavy - kappa) * distance)
field = bias * 1e-3 / (length * 1e-7) * 1e-6
shift = np.exp(2 * kappa * 1.0)
fano_near_source = fano_formula(rate * shift, rate / shift)
fano_near_drain = fano_formula(rate / shift, rate * shift)

# Image charges of two metallic planes, donor at the midpoint
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * permittivity) / meV * 1e9
image_drop = coulomb * 2 * np.log(2) / length
n = np.arange(1, 200001)
partial = np.cumsum(np.where(n % 2 == 1, 1.0, -1.0) * 2 / (n * length))
assert abs(coulomb * partial[-2:].mean() / image_drop - 1) < 1e-8
charging = charging_bulk - image_drop

# Thermal model; ten excited single-electron states of the valley manifold
ground = [0.0, 0.0]
with_excited = ground + [valley_gap] * 10


def thermal_fano(T, energies, U, a=rate, b=rate):
    r1, r2, _, _ = counting_cumulants(
        *thermal_trap(a, b, energies, U, kB_meV * T, bias))
    return r2 / r1


fano_full = {T: thermal_fano(T, with_excited, charging)
             for T in (temperature, 10.0, 20.0)}
fano_ground_20 = thermal_fano(20.0, ground, charging)
fano_free = thermal_fano(temperature, ground, 0.0)
assert abs(fano_full[temperature] - 5 / 9) < 1e-4
for a, b in ((1.0, 1.0), (1.0, 0.4)):
    independent = (a**2 + b**2) / (a + b)**2
    assert abs(thermal_fano(temperature, ground, 0.0, a, b) - independent) < 1e-4

# Equilibrium noise must equal 4 k T G, with all levels taking part
kT_test = kB_meV * 20.0
levels = [x + 1.3 for x in with_excited]
_, equilibrium_c2, _, _ = counting_cumulants(
    *thermal_trap(1.0, 0.4, levels, 6.0, kT_test, 0.0))
dv = 1e-3
plus = counting_cumulants(*thermal_trap(1.0, 0.4, levels, 6.0, kT_test, dv))[0]
minus = counting_cumulants(*thermal_trap(1.0, 0.4, levels, 6.0, kT_test, -dv))[0]
slope = (plus - minus) / (2 * dv)
assert abs(equilibrium_c2 / (2 * kT_test * slope) - 1) < 1e-5

# Direct tunnelling for electrons at the source Fermi level
# (one isotropic valley, flat barrier without image lowering)
barrier_top = binding - bias / 2
k0 = decay_per_nm(mass_light, barrier_top)
modes_scaled = (k0 / (2 * length) + 1 / (4 * length**2)) / (2 * np.pi)
integral = quad(lambda k: k / (2 * np.pi)
                * np.exp(-2 * length * (np.hypot(k, k0) - k0)), 0, 5,
                epsabs=1e-13, epsrel=1e-10, limit=200)[0]
assert abs(integral / modes_scaled - 1) < 1e-6
transmission_sum = side_nm**2 * modes_scaled * np.exp(-2 * k0 * length)
direct_current = 2 * const.e**2 / const.h * transmission_sum * bias * 1e-3
richardson = 4 * np.pi * const.m_e * const.k**2 * const.e / const.h**3
thermionic_20 = (richardson * 20.0**2 * np.exp(-barrier_top / (kB_meV * 20.0))
                 * (side_nm * 1e-9)**2)

half_width = hbar_meV_ns * (rate + rate) / 2
outside = 1 - 2 / np.pi * np.arctan(bias / 2 / half_width)
omega_MHz = 2 * np.pi * 1e-3
frequency_shift = fano_frequency(rate, rate, omega_MHz) - fano
corner_MHz = 3 * rate / (2 * np.pi) * 1e3

print("TESTS AT EQUAL SINGLE-SPIN RATES")
print(f"Fano factor, symbolic: {fano_symbolic}")
print(f"Fano factor, recursion: {fano:.6f}")
print(f"Fano factor, count-resolved evolution: {count_resolved[(1.0, 1.0)]:.6f}")
print(f"Fano factor, simulated counts: {fano_simulated:.4f}")
print(f"Fano factor, simulated waiting times: {fano_waiting:.4f}")
print("OTHER CASES")
print(f"Fano factor, a=1, b=0.4 (1/ns): {fano_formula(1.0, 0.4):.4f}")
print(f"Fano factor, b=2a: {fano_formula(1.0, 2.0):.4f}")
print(f"Fano factor, no repulsion, a=b, 4.2 K: {fano_free:.4f}")
print(f"Fano factor, drain polarisation 0.5: {fano_polarised(0.5):.4f}")
print(f"Same with spin-flip rate 3 per ns: {fano_polarised_flip:.4f}")
print("EXAMPLE INPUTS (material values rough)")
print(f"Single-spin entry and exit rate: {rate:.1f} 1/ns")
print(f"Bias: {bias:.0f} mV; temperature: {temperature:.1f} K")
print(f"Donor binding energy: {binding:.0f} meV")
print(f"Bulk charging energy: {charging_bulk:.0f} meV")
print(f"Valley excitation energy: {valley_gap:.0f} meV")
print(f"Light, heavy mass: {mass_light:.2f}, {mass_heavy:.2f} electron masses")
print(f"Relative permittivity: {permittivity:.0f}; contact side: {side_nm:.0f} nm")
print("EXAMPLE RESULTS")
print("Stationary probabilities (0, up, down):", np.round(p_stat, 5))
print("Response vector (0, up, down):", np.round(response, 5))
print(f"c1: {c1:.5f} 1/ns; c2: {c2:.5f} 1/ns")
print(f"Current: {current * 1e12:.2f} pA")
print(f"Noise S: {noise:.3e} A^2/Hz")
print(f"Noise amplitude: {np.sqrt(noise) * 1e15:.2f} fA/sqrt(Hz)")
print("NEGLECTED EFFECTS")
print(f"Thermal energy kT: {kB_meV * temperature:.3f} meV")
print(f"hbar times single-spin rate: {hbar_meV_ns * rate * 1e3:.3f} ueV")
print(f"Lorentzian weight outside bias window: {outside:.1e}")
print(f"Decay constant, light mass: {kappa:.3f} 1/nm")
print(f"Donor-contact distance for this rate, flat barrier without Coulomb tail: {distance:.1f} nm")
print(f"Bias field: {field:.4f} MV/cm")
print(f"Rate ratio, heavy/light mass, same distance, flat barrier: {heavy_ratio:.1e}")
print(f"Fano factor, donor 1 nm nearer source, flat barrier: {fano_near_source:.3f}")
print(f"Fano factor, donor 1 nm nearer drain, flat barrier: {fano_near_drain:.3f}")
print(f"Image reduction of charging energy: {image_drop:.1f} meV")
print(f"Charging energy left: {charging:.1f} meV")
print(f"Full-model F minus 5/9 at 4.2 K: {fano_full[temperature] - 5 / 9:.1e}")
print(f"Full-model Fano factor at 10 K: {fano_full[10.0]:.4f}")
print(f"Full-model Fano factor at 20 K, excited states given ground-state tunnel rates: {fano_full[20.0]:.4f}")
print(f"Same at 20 K without excited states: {fano_ground_20:.4f}")
print(f"Direct tunnelling / trap current, one valley, no image lowering: {direct_current / current:.1e}")
print(f"Thermionic (20 K) / trap current (4.2 K), no image lowering: {thermionic_20 / current:.1e}")
print(f"Fano shift at 1 MHz, drain-junction counts only: {frequency_shift:.1e}")
print(f"Corner frequency of the noise: {corner_MHz:.0f} MHz")
print("OK")
```

Output:

```
TESTS AT EQUAL SINGLE-SPIN RATES
Fano factor, symbolic: 5/9
Fano factor, recursion: 0.555556
Fano factor, count-resolved evolution: 0.555556
Fano factor, simulated counts: 0.5599
Fano factor, simulated waiting times: 0.5565
OTHER CASES
Fano factor, a=1, b=0.4 (1/ns): 0.7222
Fano factor, b=2a: 0.5000
Fano factor, no repulsion, a=b, 4.2 K: 0.5000
Fano factor, drain polarisation 0.5: 0.8678
Same with spin-flip rate 3 per ns: 0.5657
EXAMPLE INPUTS (material values rough)
Single-spin entry and exit rate: 1.0 1/ns
Bias: 10 mV; temperature: 4.2 K
Donor binding energy: 45 meV
Bulk charging energy: 40 meV
Valley excitation energy: 12 meV
Light, heavy mass: 0.19, 0.92 electron masses
Relative permittivity: 12; contact side: 50 nm
EXAMPLE RESULTS
Stationary probabilities (0, up, down): [0.33333 0.33333 0.33333]
Response vector (0, up, down): [ 0.14815 -0.07407 -0.07407]
c1: 0.66667 1/ns; c2: 0.37037 1/ns
Current: 106.81 pA
Noise S: 1.901e-29 A^2/Hz
Noise amplitude: 4.36 fA/sqrt(Hz)
NEGLECTED EFFECTS
Thermal energy kT: 0.362 meV
hbar times single-spin rate: 0.658 ueV
Lorentzian weight outside bias window: 8.4e-05
Decay constant, light mass: 0.474 1/nm
Donor-contact distance for this rate, flat barrier without Coulomb tail: 11.8 nm
Bias field: 0.0043 MV/cm
Rate ratio, heavy/light mass, same distance, flat barrier: 1.6e-06
Fano factor, donor 1 nm nearer source, flat barrier: 0.870
Fano factor, donor 1 nm nearer drain, flat barrier: 0.645
Image reduction of charging energy: 7.1 meV
Charging energy left: 32.9 meV
Full-model F minus 5/9 at 4.2 K: 8.9e-07
Full-model Fano factor at 10 K: 0.5585
Full-model Fano factor at 20 K, excited states given ground-state tunnel rates: 0.6225
Same at 20 K without excited states: 0.6079
Direct tunnelling / trap current, one valley, no image lowering: 2.2e-05
Thermionic (20 K) / trap current (4.2 K), no image lowering: 9.4e-07
Fano shift at 1 MHz, drain-junction counts only: 1.9e-06
Corner frequency of the noise: 477 MHz
OK
```
